\section*{Question}

A long-channel transistor has an undoped semiconductor body whose cross-section is surrounded by one gate. The section has area $A$ and perimeter $P$, and the gate insulator has capacitance $C$ per unit channel length.

(a) Find the relation between charge and gate voltage in weak and in strong inversion. (b) Find the symmetric double gate that reproduces both limits. (c) Solve the double gate and the cylinder in closed form. (d) Give one charge-based relation for all sections and state for which section it is an identity. (e) Find its first error for a square. (f) Derive the drain current. (g) Evaluate the mapping for a square silicon wire.

\section*{Premises and conventions}

\begin{enumerate}
\item The potential varies slowly along the channel, so Poisson's equation is solved in the cross-section alone. The electron quasi-Fermi potential $V$ is constant over each section.
\item Electrons are classical and obey Boltzmann statistics. Holes, dopants and trapped charge are left out.
\item The displacement entering the body has the same value $Q$ at every point of the gated perimeter. For the double gate and the cylinder this follows from symmetry; for other sections it is a model assumption.
\item In strong inversion the electron layer is thin compared with the section and with the radius of curvature of its boundary. Corner stretches are dropped from perimeter averages in this limit.
\end{enumerate}

Let $e$ be the elementary charge, $\phi_t=k_BT_L/e$ the thermal voltage at temperature $T_L$, $\varepsilon$ the permittivity of the body and $n_i$ its intrinsic density. With $u=(\psi-V)/\phi_t$, where $\psi$ is the electrostatic potential, the electron density is $n_i\mathrm{e}^{u}$ and Poisson's equation reads
\begin{equation}
\nabla^2u=\delta\,\mathrm{e}^{u},\qquad \delta=\frac{e\,n_i}{\varepsilon\phi_t}.
\label{poisson}
\end{equation}
The sign is positive because electrons carry negative charge. Let $\Lambda$ be the magnitude of the electron charge per unit channel length. Gauss's law gives
\begin{equation}
\Lambda=PQ,\qquad \frac{\partial u}{\partial n}=\frac{Q}{\varepsilon\phi_t}\quad\text{on the perimeter},
\label{gauss}
\end{equation}
with $n$ the outward normal. The gate voltage is $V_G$, and $\Delta\phi$ is the flat-band offset. The capacitance $C$ is defined through the perimeter average $\bar u_s$ of $u$:
\begin{equation}
V_G-\Delta\phi-V=\frac{\Lambda}{C}+\phi_t\,\bar u_s .
\label{gate}
\end{equation}
What remains is to find $\bar u_s$ as a function of the charge.

\section*{(a) The two limits}

\textbf{Weak inversion.} As $\Lambda\to0$, the source term in (\ref{poisson}) and the boundary slope in (\ref{gauss}) both vanish. Hence $u$ becomes uniform over the section. The density is then uniform too, $\Lambda=e\,n_iA\,\mathrm{e}^{\bar u_s}$, and
\begin{equation}
\bar u_s\to\ln\frac{\Lambda}{e\,n_iA}.
\label{weak}
\end{equation}
The section enters through its area.

\textbf{Strong inversion.} By premise 4 the potential near the boundary depends on the normal coordinate $x$ alone, so $u''=\delta\mathrm{e}^{u}$. Multiplication by $2u'$ turns both sides into derivatives:
\begin{equation}
\frac{d}{dx}\left(u'\right)^2=2\delta\,\frac{d}{dx}\,\mathrm{e}^{u}.
\end{equation}
Integrate from the interior, where the slope and the density are dropped against their surface values, to the surface. This gives $(u'_s)^2=2\delta\,\mathrm{e}^{u_s}$. Inserting the slope from (\ref{gauss}) and $Q=\Lambda/P$ yields
\begin{equation}
\bar u_s\to\ln\frac{Q^2}{2\delta\,\varepsilon^2\phi_t^2}
=\ln\frac{\Lambda^2}{2\,\varepsilon\,e\,n_i\,\phi_t\,P^2}.
\label{strong}
\end{equation}
The section enters through its perimeter.

\section*{(b) The equivalent double gate}

A symmetric double gate has body thickness $T$, width $W$ and insulator capacitance $C_{ox}$ per unit area on each of its two faces. No field crosses its side faces. Its area is $WT$, its gated perimeter is $2W$, and its capacitance per unit length is $2WC_{ox}$.

Require equal gate voltage at equal $\Lambda$ in both limits. In weak inversion the term $\Lambda/C$ tends to zero, and (\ref{weak}) demands
\begin{equation}
WT=A.
\label{m1}
\end{equation}
In strong inversion, subtract the gate voltage of the double gate from that of the given section. By (\ref{gate}) and (\ref{strong}) the difference is
\begin{equation}
\Lambda\left(\frac1C-\frac1{2WC_{ox}}\right)+2\phi_t\ln\frac{2W}{P}.
\end{equation}
It must vanish as $\Lambda\to\infty$. The coefficient of $\Lambda$ must therefore be zero, and then the constant must be zero as well. Together with (\ref{m1}) this fixes all three parameters:
\begin{equation}
W=\frac P2,\qquad T=\frac{2A}{P},\qquad C_{ox}=\frac CP .
\label{map}
\end{equation}
For a cylinder of radius $R$, $A=\pi R^2$ and $P=2\pi R$, so $T=R$. For a square of side $a$, $A=a^2$ and $P=4a$, so $T=a/2$ and $W=2a$.

It is useful to define a charge scale and a reduced charge,
\begin{equation}
Q_0=\frac{4\varepsilon\phi_t}{T},\qquad s=\frac{Q}{Q_0},
\end{equation}
and to write, for any section,
\begin{equation}
\bar u_s=\ln\frac{8}{\delta T^2}+\ln F(s).
\label{F}
\end{equation}
Since $\Lambda=PQ$ and $P/A=2/T$, the weak limit (\ref{weak}) is $\mathrm{e}^{\bar u_s}=2Q/(\delta\varepsilon\phi_tT)=8s/(\delta T^2)$. The strong limit (\ref{strong}) is $\mathrm{e}^{\bar u_s}=16s^2/(2\delta T^2)=8s^2/(\delta T^2)$. Therefore
\begin{equation}
F\to s\quad(s\to0),\qquad F\to s^2\quad(s\to\infty)
\label{Flim}
\end{equation}
in the sense that the ratio of the two sides tends to one. The shape of the section can affect $F$ between these limits.

\section*{(c) Two closed solutions}

\textbf{Double gate.} With $x$ measured from the midplane, try
\begin{equation}
\mathrm{e}^{u}=\frac{2\kappa^2}{\delta\cos^2\kappa x}.
\end{equation}
Then $u'=2\kappa\tan\kappa x$ and $u''=2\kappa^2/\cos^2\kappa x=\delta\mathrm{e}^{u}$, as required, and $u'$ vanishes at the midplane. Put $\beta=\kappa T/2$ with $0<\beta<\pi/2$. At the surface $x=T/2$ the slope is $(4/T)\beta\tan\beta$, so (\ref{gauss}) gives
\begin{equation}
s=\beta\tan\beta .
\label{beta}
\end{equation}
The surface value is $\mathrm{e}^{u_s}=8\beta^2/(\delta T^2\cos^2\beta)$. Using $1/\cos^2\beta=1+\tan^2\beta$ and comparing with (\ref{F}),
\begin{equation}
F_{DG}=\beta^2+s^2 .
\label{FDG}
\end{equation}

\textbf{Cylinder.} Poisson's equation is $(ru')'/r=\delta\mathrm{e}^{u}$, with the prime denoting $d/dr$. Try
\begin{equation}
\mathrm{e}^{u}=\frac{8b}{\delta(1-br^2)^2}.
\end{equation}
This gives $ru'=4br^2/(1-br^2)$. Differentiating and dividing by $r$ gives $8b/(1-br^2)^2=\delta\mathrm{e}^{u}$, as required, and $u'$ vanishes on the axis. At $r=R$, with $0<bR^2<1$, the slope is $4bR/(1-bR^2)$. Since $T=R$, (\ref{gauss}) gives
\begin{equation}
s=\frac{bR^2}{1-bR^2},\qquad 1+s=\frac1{1-bR^2}.
\end{equation}
The surface value is
\begin{equation}
\mathrm{e}^{u_s}=\frac{8}{\delta R^2}\,\frac{bR^2}{(1-bR^2)^2}=\frac{8}{\delta R^2}\,s(1+s),
\end{equation}
so that
\begin{equation}
F_{cyl}=s+s^2 .
\label{Fcyl}
\end{equation}

\section*{(d) The charge-based relation}

The function $s+s^2$ has both limits required by (\ref{Flim}). Adopt it for every section. Collect the constants in a reference voltage,
\begin{equation}
V_0=\Delta\phi+\phi_t\ln\frac{8\,\varepsilon\phi_t}{e\,n_iT^2},
\end{equation}
and insert (\ref{F}) into (\ref{gate}) with $\Lambda/C=Q/C_{ox}$:
\begin{equation}
V_G-V_0-V=\frac{Q}{C_{ox}}+\phi_t\ln\left[\frac{Q}{Q_0}\left(1+\frac{Q}{Q_0}\right)\right],
\qquad T=\frac{2A}{P}.
\label{uccm}
\end{equation}
The right side rises monotonically from $-\infty$ to $+\infty$ as $Q$ runs from zero to infinity, so each gate voltage fixes one charge.

By (\ref{Fcyl}), relation (\ref{uccm}) is an identity for the cylinder at every bias, with $T=R$. For the double gate it is an interpolation, because $F_{DG}$ contains $\beta^2$ in place of $s$. At equal charge, (\ref{uccm}) places the gate voltage of the double gate too high by $\phi_t\eta$, where
\begin{equation}
\eta=\ln\frac{s+s^2}{\beta^2+s^2}.
\end{equation}
This is positive because $\tan\beta>\beta$ makes $s>\beta^2$. It vanishes in both limits: $\beta^2/s=\beta/\tan\beta\to1$ for small $\beta$, while $\beta^2$ stays below $\pi^2/4$ as $s$ grows. Numerical maximisation over $\beta$ gives a largest value $\eta=$ 0.151, reached at $\beta=$ 1.04.

Thus the cylinder and its equivalent double gate share both limits, but their full solutions differ between them by up to this multiple of $\phi_t$.

\section*{(e) First error for the square}

Let the square occupy $|x|,|y|\le a/2$. Near the weak limit write $u=u_0+w$, with $u_0$ the value at the centre and $w$ of first order in $Q$. To this order the source in (\ref{poisson}) is a constant $K$. Integrating over the section and using (\ref{gauss}) gives
\begin{equation}
K=\frac{P}{A}\,\frac{Q}{\varepsilon\phi_t}=\frac{4Q}{a\,\varepsilon\phi_t}.
\end{equation}
The solution is $w=K(x^2+y^2)/4$: its Laplacian is $K$, and its normal slope on each side is $Ka/4=Q/(\varepsilon\phi_t)$, as premise 3 demands.

The perimeter average of $x^2+y^2$ is $a^2/4+a^2/12=a^2/3$, and the area average is $a^2/6$. Hence $\bar w_s=Ka^2/12$ and $\bar w_A=Ka^2/24$.

The charge is $\Lambda=e\,n_iA\,\mathrm{e}^{u_0}(1+\bar w_A)$ to first order. Thus $u_0=\ln[\Lambda/(e\,n_iA)]-\bar w_A$, and
\begin{equation}
\bar u_s=\ln\frac{\Lambda}{e\,n_iA}+\bar w_s-\bar w_A
=\ln\frac{\Lambda}{e\,n_iA}+\frac{Ka^2}{24}.
\end{equation}
With $T=a/2$, $s=Qa/(8\varepsilon\phi_t)$, so the last term is $Qa/(6\varepsilon\phi_t)=4s/3$. Consequently
\begin{equation}
\ln F_{sq}=\ln s+\frac43\,s+\dots,\qquad
\ln(s+s^2)=\ln s+s+\dots
\label{square}
\end{equation}
At small $s$ and equal charge, (\ref{uccm}) therefore places the gate voltage of the square too low by $\phi_ts/3$ to first order. For the double gate, (\ref{beta}) gives $\beta^2=s-s^2/3+\dots$, hence $\ln F_{DG}=\ln s+2s/3+\dots$, and the relation is too high by the same amount. The square thus shares the limits of its equivalent double gate but not the first correction.

\section*{(f) Drain current}

Let $y$ now run along the channel from source to drain, with length $L$ and uniform mobility $\mu$. Drift and diffusion together give $I_D=\mu\Lambda\,dV/dy$, with $I_D$ positive when it enters the drain. The current is constant along $y$, so integration from $V=0$ to $V=V_D$ gives
\begin{equation}
I_D=\frac{\mu P}{L}\int_0^{V_D}Q\,dV .
\end{equation}
At fixed $V_G$, differentiate (\ref{uccm}):
\begin{equation}
dV=-\left(\frac1{C_{ox}}+\frac{\phi_t}{Q}+\frac{\phi_t}{Q+Q_0}\right)dQ .
\end{equation}
Let $Q_S$ and $Q_D$ be the charges at source and drain. Writing $Q/(Q+Q_0)=1-Q_0/(Q+Q_0)$ and integrating,
\begin{equation}
I_D=\frac{2\mu W}{L}\left[\frac{Q_S^2-Q_D^2}{2C_{ox}}+2\phi_t(Q_S-Q_D)-\phi_tQ_0\ln\frac{Q_S+Q_0}{Q_D+Q_0}\right],
\end{equation}
where $P=2W$ was used. The geometry enters through $W$, $T$ and $C_{ox}$ of (\ref{map}).

\section*{(g) Square silicon wire}

The wire has side 10 nm and temperature 300 K. The static dielectric constant of silicon is 11.7 (compiled value, Ioffe Institute). The insulator is a model layer with assumed relative permittivity 4 and assumed thickness 2 nm; its capacitance is taken as that of four flat sides, $C=P\varepsilon_i/t_i$, with $\varepsilon_i$ its permittivity and $t_i$ its thickness.

The section has $A=$ 100 nm$^2$ and $P=$ 40.0 nm. From (\ref{map}), the equivalent double gate has
\[
T=\frac{2A}{P}=\frac a2,\qquad W=\frac P2=2a,
\]
that is, a thickness of 5.00 nm and a width of 20.0 nm. The thermal voltage is 25.9 mV, the charge scale is $Q_0/e=$ 0.0134 nm$^{-2}$, and $Q_0/C_{ox}=$ 121 mV.

Let $U=V_G-V_0-V$. Quoting the bias as $U$ removes $n_i$ and $\Delta\phi$ from the calculation. The table gives the number of electrons per micrometre of channel, $\Lambda/e$, from (\ref{uccm}) and from the closed solution of the equivalent double gate, (\ref{beta}) and (\ref{FDG}), at the same $U$.

\begin{center}
\begin{tabular}{lcc}
$U$ (V) & relation (\ref{uccm}) & closed double gate \\
\hline
−0.2 & 0.233 & 0.233 \\
0.5 & 1890 & 1910
\end{tabular}
\end{center}

At the higher bias the reduced charge is $s=$ 3.54, and the closed double gate holds 0.73 per cent more charge than the relation gives. The sign agrees with $\eta>0$: the double gate needs less voltage for a given charge, so it holds more charge at a given voltage. At the lower bias the two results differ by less than one part in a thousand.

\textbf{Answer.} Within the stated premises, the square wire maps onto a double gate of thickness 5.00 nm and width 20.0 nm, with $C_{ox}=C/P$. The mapping reproduces the weak- and strong-inversion limits of the square.